# Why Insulating Holes Leave a Thin Film's Hall Resistance Unchanged: test program

```python
# Result under test: in a uniform two-dimensional film, E = rho_s J + rho_H z x J,
# insulating holes raise the effective sheet resistance but leave the odd-in-B
# transverse resistance equal to rho_H when all contacts are on the outer edge
# and the injected current profile is fixed.
# Symbols: J current per width; rho_s sheet resistivity; rho_H = B/(n q);
# f hole area fraction; m = rho_H/rho_s (Hall-angle tangent, = mobility * B).
# The field solver uses rho_s = 1, hole pitch = 1 and total current = 1.
# It solves div(sigma grad phi) = 0 for the potential by finite elements.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import coo_matrix, csr_matrix
from scipy.sparse.linalg import spsolve


def ring(inner, outer, layers):
    """Quadrilaterals between two closed curves, corners counterclockwise."""
    s = np.linspace(0, 1, layers + 1)[:, None, None]
    points = (1 - s) * inner + s * outer
    following = np.roll(points, -1, axis=1)
    quads = np.stack([points[:-1], points[1:], following[1:], following[:-1]], axis=2)
    return quads.reshape(-1, 4, 2)


def make_film(radii, shifts, fill, around=64, layers=10):
    """Film of unit cells, each with one disc of relative carrier density fill."""
    angle = 2 * np.pi * np.arange(around) / around
    circle = np.column_stack([np.cos(angle), np.sin(angle)])
    square = 0.5 * circle / np.abs(circle).max(axis=1, keepdims=True)
    corners, density = [], []
    for i in range(radii.shape[0]):
        for j in range(radii.shape[1]):
            centre = np.array([i + 0.5, j + 0.5])
            middle = centre + shifts[i, j]
            rim = middle + radii[i, j] * circle
            part = ring(rim, centre + square, layers)
            corners.append(part)
            density.append(np.ones(len(part)))
            if fill > 0:
                part = ring(np.tile(middle, (around, 1)), rim, layers)
                corners.append(part)
                density.append(np.full(len(part), fill))
    corners = np.concatenate(corners)
    keys = np.rint(corners.reshape(-1, 2) * 1e8).astype(np.int64)
    unique, inverse = np.unique(keys, axis=0, return_inverse=True)
    return {"corners": corners, "density": np.concatenate(density),
            "nodes": unique / 1e8, "cells": np.ravel(inverse).reshape(-1, 4)}


def gradients(corners, xi, eta):
    sx, sy = np.array([-1, 1, 1, -1]), np.array([-1, -1, 1, 1])
    local = np.stack([sx * (1 + sy * eta), sy * (1 + sx * xi)], axis=1) / 4
    jacobian = np.einsum('eai,aj->eij', corners, local)
    return local @ np.linalg.inv(jacobian), np.linalg.det(jacobian)


def conductivity(m):
    return np.linalg.inv(np.array([[1.0, -m], [m, 1.0]]))


def solve(film, m, load, tied=()):
    """Potential for injected nodal currents; tied node groups are metal contacts."""
    sigma, cells = conductivity(m), film["cells"]
    element = np.zeros((len(cells), 4, 4))
    g = 1 / np.sqrt(3)
    for xi in (-g, g):
        for eta in (-g, g):
            grad, det = gradients(film["corners"], xi, eta)
            flux = np.einsum('ij,ebj->ebi', sigma, grad)
            element += (film["density"] * det)[:, None, None] * (
                grad @ flux.transpose(0, 2, 1))
    count = len(film["nodes"])
    rows, cols = np.repeat(cells, 4, axis=1), np.tile(cells, (1, 4))
    matrix = coo_matrix((element.ravel(), (rows.ravel(), cols.ravel())),
                        shape=(count, count)).tocsr()
    label = np.arange(count)
    for group in tied:
        label[group] = group[0]
    label = np.ravel(np.unique(label, return_inverse=True)[1])
    join = csr_matrix((np.ones(count), (np.arange(count), label)))
    matrix, load = (join.T @ matrix @ join).tocsr(), join.T @ load
    phi = np.zeros(len(load))
    phi[1:] = spsolve(matrix[1:, 1:].tocsc(), load[1:], permc_spec="MMD_AT_PLUS_A")
    return join @ phi


def current(film, m, phi):
    """Current density at element centres, and element areas."""
    grad, det = gradients(film["corners"], 0.0, 0.0)
    field = -np.einsum('eai,ea->ei', grad, phi[film["cells"]])
    return film["density"][:, None] * (field @ conductivity(m).T), 4 * det


def point(film, x, y):
    distance = np.hypot(film["nodes"][:, 0] - x, film["nodes"][:, 1] - y)
    k = np.argmin(distance)
    assert distance[k] < 1e-6
    vector = np.zeros(len(distance))
    vector[k] = 1
    return vector


def edge_nodes(film, axis, value, low, high):
    along = film["nodes"][:, 1 - axis]
    chosen = np.flatnonzero((np.abs(film["nodes"][:, axis] - value) < 1e-6)
                            & (along > low - 1e-6) & (along < high + 1e-6))
    return chosen[np.argsort(along[chosen])]


def edge(film, axis, value, low, high):
    """Unit current (or averaging probe) spread uniformly along an edge."""
    chosen = edge_nodes(film, axis, value, low, high)
    half = np.diff(film["nodes"][chosen, 1 - axis]) / 2
    vector = np.zeros(len(film["nodes"]))
    vector[chosen[:-1]] += half
    vector[chosen[1:]] += half
    return vector / vector.sum()


def odd_potential(film, m, load, tied=()):
    return (solve(film, m, load, tied) - solve(film, -m, load, tied)) / 2


def rms_change(film, m, phi_field, phi_zero):
    j_field, area = current(film, m, phi_field)
    j_zero, _ = current(film, 0.0, phi_zero)
    return np.sqrt(np.sum(area[:, None] * (j_field - j_zero)**2)
                   / np.sum(area[:, None] * j_zero**2))


def effective_resistivity(f, fill, m):
    """Disc effective medium: complex rho_s + i rho_H in units of host rho_s."""
    host = 1 / (1 + 1j * m)
    inside = fill * host
    q = f * (inside - host) / (inside + np.conj(host))
    return (1 - q) / (host + q * np.conj(host))


def void_hall_ratio(dimension, f):
    """Low-field Hall ratio from <J1 x J2>/(<J1> x <J2>) in a coated void."""
    a = f**(1 / dimension)
    x, w = np.polynomial.legendre.leggauss(40)
    r, wr = a + (1 - a) * (x + 1) / 2, w * (1 - a) / 2
    c, wc = (x, w) if dimension == 3 else (np.array([0.0]), np.array([1.0]))
    az = 2 * np.pi * np.arange(32) / 32
    R, C, A = np.meshgrid(r, c, az, indexing='ij')
    weight = (wr * r**(dimension - 1))[:, None, None] * wc[None, :, None] * np.ones(32)
    X, Y, Z = R*np.sqrt(1 - C**2)*np.cos(A), R*np.sqrt(1 - C**2)*np.sin(A), R*C

    def potential(direction, px, py):
        radius = np.sqrt(px**2 + py**2 + Z**2)
        return (px, py)[direction] * (1 + (a / radius)**dimension / (dimension - 1))

    h = 1e-5
    J = [[(potential(k, X + h, Y) - potential(k, X - h, Y)) / (2*h),
          (potential(k, X, Y + h) - potential(k, X, Y - h)) / (2*h)] for k in (0, 1)]
    volume = wc.sum() * 32 / dimension
    cross = np.sum(weight * (J[0][0]*J[1][1] - J[0][1]*J[1][0])) / volume
    return cross / (np.sum(weight*J[0][0]) * np.sum(weight*J[1][1]) / volume**2)


# Example inputs: rough typical values for monolayer MoS2 on SiO2
pitch, diameter = 1000e-9, 500e-9
density, mobility, field, temperature = 1e17, 30e-4, 1.0, 300.0
mass_ratio, drive = 0.5, 1e-6
columns, lines = 8, 3
e, kT = const.e, const.k * temperature
rho_s, rho_H = 1 / (density * e * mobility), field / (density * e)
m_example, m_large = mobility * field, 0.5
radius = diameter / pitch / 2
f = np.pi * radius**2

# Regular perforated Hall bar with uniform injection at its ends
radii, shifts = np.full((columns, lines), radius), np.zeros((columns, lines, 2))
bar = make_film(radii, shifts, 0.0)
inject = edge(bar, 0, 0, 0, lines) - edge(bar, 0, columns, 0, lines)
across = point(bar, 4, 0) - point(bar, 4, lines)
along = point(bar, 2, 0) - point(bar, 6, 0)
phi_zero = solve(bar, 0.0, inject)
sheet_gain = along @ phi_zero * lines / 4
sheet_formula = (1 + f) / (1 - f)
assert abs(sheet_gain / sheet_formula - 1) < 0.005
odd_example = odd_potential(bar, m_example, inject)
hall_example = across @ odd_example / m_example
assert abs(hall_example - 1) < 0.005
phi_plus, phi_minus = solve(bar, m_large, inject), solve(bar, -m_large, inject)
odd_large = (phi_plus - phi_minus) / 2
hall_large = across @ odd_large / m_large
assert abs(hall_large - 1) < 0.005
pattern_change = rms_change(bar, m_large, phi_plus, phi_zero)
assert pattern_change < 0.02
medium = effective_resistivity(f, 0.0, m_large)
assert abs(medium.real / sheet_gain - 1) < 0.005
assert abs(medium.imag / (across @ odd_large) - 1) < 0.005

# Contacts on holes: the probe sees only the current between it and its partner
low_hole = (point(bar, 4.5, 0) - point(bar, 4.5, 0.5 - radius)) @ odd_large / m_large
mid_hole = (point(bar, 4.5, 0) - point(bar, 4.5, 1.5 - radius)) @ odd_large / m_large
assert abs(low_hole - 1 / 6) < 0.005 and abs(mid_hole - 1 / 2) < 0.005
hole_feed = point(bar, 4.5 - radius, 1.5) - point(bar, 4.5 + radius, 1.5)
inner_fed = (point(bar, 4.5, 0) - point(bar, 4.5, lines)) @ odd_potential(
    bar, m_large, hole_feed) / m_large
assert abs(inner_fed) < 0.01

# Full-width metal ends fix the potential, not the injected current profile
metal = (edge_nodes(bar, 0, 0, 0, lines), edge_nodes(bar, 0, columns, 0, lines))
odd_metal = odd_potential(bar, m_example, inject, metal)
metal_centre = across @ odd_metal / m_example
metal_near = (point(bar, 1, 0) - point(bar, 1, lines)) @ odd_metal / m_example
assert 0.95 < metal_centre < 0.995 and metal_near < 0.9
metal_change = rms_change(bar, m_large, solve(bar, m_large, inject, metal),
                          solve(bar, 0.0, inject, metal))
assert metal_change > 0.03

# Partly conducting discs: same mobility, lower density
fill = 0.3
patchy = make_film(radii, shifts, fill)
feed = edge(patchy, 0, 0, 0, lines) - edge(patchy, 0, columns, 0, lines)
mean_probe = edge(patchy, 1, 0, 4, 5) - edge(patchy, 1, lines, 4, 5)
patchy_hall = mean_probe @ odd_potential(patchy, m_example, feed) / m_example
patchy_formula = effective_resistivity(f, fill, m_example).imag / m_example
assert abs(patchy_hall / patchy_formula - 1) < 0.005 and patchy_hall > 1.03
j_main, area = current(patchy, 0.0, solve(patchy, 0.0, feed))
j_probe, _ = current(patchy, 0.0, solve(patchy, 0.0, mean_probe))
reciprocal = np.sum(area / patchy["density"] * (
    j_main[:, 0] * j_probe[:, 1] - j_main[:, 1] * j_probe[:, 0]))
assert abs(reciprocal / patchy_hall - 1) < 0.01

# Disordered holes and small contacts at unrelated places on the outer edge
rng = np.random.default_rng(7)
random_radii = rng.uniform(0.15, 0.30, (4, 3))
random_shifts = rng.uniform(-0.08, 0.08, (4, 3, 2))
random_fraction = np.sum(np.pi * random_radii**2) / 12
power = []
for level in (1.0, fill, 0.0):
    film = make_film(random_radii, random_shifts, level)
    ends = edge(film, 0, 0, 0, 3) - edge(film, 0, 4, 0, 3)
    power.append(ends @ solve(film, 0.0, ends))
assert abs(power[0] - 4 / 3) < 1e-6 and power[0] < power[1] < power[2]
odd_random = odd_potential(film, m_large, point(film, 0, 1) - point(film, 4, 2))
random_hall = (point(film, 2, 0) - point(film, 1, 3)) @ odd_random / m_large
random_same = (point(film, 1, 0) - point(film, 3, 0)) @ odd_random / m_large
assert abs(random_hall - 1) < 0.01 and abs(random_same) < 0.01

# Through-holes compared with closed spherical voids in a thick film
disc_ratio, sphere_ratio = void_hall_ratio(2, f), void_hall_ratio(3, f)
assert abs(disc_ratio - 1) < 1e-6
assert abs(sphere_ratio - (1 - f / 4) / (1 - f)) < 1e-6

# Sizes of neglected effects; two valleys and two spins
mass = mass_ratio * const.m_e
states = 2 * mass * kT / (np.pi * const.hbar**2)
eta = np.log(np.expm1(density / states))
occupation = lambda x: 1 / (np.exp(x - eta) + 1)
slope = lambda x: 1 / (4 * np.cosh((x - eta) / 2)**2)
mean_energy = (quad(lambda x: x * occupation(x), 0, 60)[0]
               / quad(occupation, 0, 60)[0]) * kT
free_path = np.sqrt(2 * mean_energy / mass) * mobility * mass / e
moment = [quad(lambda x, p=p: x**p * slope(x), 0, 60)[0] for p in (1, 2, 3)]
hall_factor = moment[2] * moment[0] / moment[1]**2
edge_bending, oxide, oxide_eps, oxide_heat = 0.5, 300e-9, 3.9, 1.4
depletion = const.epsilon_0 * (oxide_eps + 1) / 2 * edge_bending / (e * density)
rim_fraction = f * ((1 + 2 * depletion / diameter)**2 - 1)
sheet_holes, hall_holes = rho_s * sheet_gain, rho_H * hall_example
line_current = drive / (lines * pitch)
drop = line_current * sheet_holes * columns * pitch
gating = const.epsilon_0 * oxide_eps / oxide * drop / (e * density)
heating = line_current**2 * sheet_holes * oxide / oxide_heat
landau = const.hbar * e * field / mass

print(f"Bar length, width: {columns*pitch*1e6:.1f}, {lines*pitch*1e6:.1f} um")
print(f"Hole pitch, diameter: {pitch*1e9:.0f}, {diameter*1e9:.0f} nm")
print(f"Hole area fraction f: {f:.4f}")
print(f"Input sheet density (rough): {density*1e-4:.2e} cm^-2")
print(f"Input mobility (rough): {mobility*1e4:.1f} cm2/Vs")
print(f"Magnetic field: {field:.1f} T; temperature: {temperature:.0f} K")
print(f"Mobility times field m: {m_example:.4f}")
print(f"Solid film sheet resistance: {rho_s/1e3:.2f} kohm")
print(f"Solid film Hall resistance magnitude: {rho_H:.2f} ohm")
print(f"Sheet resistance ratio, field solution: {sheet_gain:.4f}")
print(f"Sheet resistance ratio, (1+f)/(1-f): {sheet_formula:.4f}")
print(f"Perforated sheet resistance: {sheet_holes/1e3:.2f} kohm")
print(f"Hall ratio at example field: {hall_example:.4f}")
print(f"Perforated Hall resistance magnitude: {hall_holes:.2f} ohm")
print(f"Apparent density: {field/(e*hall_holes)*1e-4:.3e} cm^-2")
print(f"Apparent Hall mobility: {hall_holes/(field*sheet_holes)*1e4:.2f} cm2/Vs")
print(f"Area-averaged density would give Hall ratio: {1/(1-f):.4f}")
print(f"Large test value of m: {m_large:.2f}; Hall ratio: {hall_large:.4f}")
print(f"RMS current change, fixed injection, large m: {pattern_change:.5f}")
print(f"RMS current change, metal ends, large m: {metal_change:.4f}")
print(f"Disordered film hole fraction: {random_fraction:.4f}")
print(f"Disordered film Hall ratio, large m: {random_hall:.4f}")
print(f"Same film, unseparated probes, Hall ratio: {random_same:.5f}")
print(f"Disc density ratios 1, {fill:.1f}, 0: end-to-end resistance / rho_s:")
print(f"  {power[0]:.4f}, {power[1]:.4f}, {power[2]:.4f}")
print(f"Probe on bottom-row hole, Hall ratio: {low_hole:.4f}")
print(f"Probe on middle-row hole, Hall ratio: {mid_hole:.4f}")
print(f"Both current contacts on one hole, Hall ratio: {inner_fed:.5f}")
print(f"Discs at density ratio {fill:.1f}, Hall ratio: {patchy_hall:.4f}")
print(f"Same, effective medium: {patchy_formula:.4f}")
print(f"Same, reciprocity integral: {reciprocal:.4f}")
print(f"Through-hole Hall ratio by quadrature: {disc_ratio:.5f}")
print(f"Spherical-void Hall ratio, same f: {sphere_ratio:.4f}")
print(f"Metal ends, Hall ratio at bar centre: {metal_centre:.4f}")
print(f"Metal ends, Hall ratio 1 um from end: {metal_near:.4f}")
print(f"Effective mass (rough): {mass_ratio:.2f} electron masses")
print(f"Fermi level above band edge / kT: {eta:.3f}")
print(f"Mean free path: {free_path*1e9:.2f} nm")
print(f"Free path / gap between holes: {free_path/(pitch-diameter):.5f}")
print(f"Hall factor if scattering time is proportional to energy: {hall_factor:.3f}")
print(f"Landau spacing / kT: {landau/kT:.5f}")
print(f"Edge band bending (rough): {edge_bending:.1f} V")
print(f"Edge depletion width estimate: {depletion*1e9:.2f} nm")
print(f"Depleted rim area fraction: {rim_fraction:.5f}")
print(f"SiO2 thickness (rough): {oxide*1e9:.0f} nm; permittivity: {oxide_eps:.1f}")
print(f"SiO2 heat conductivity (rough): {oxide_heat:.1f} W/(m K)")
print(f"Drive current: {drive*1e6:.1f} uA")
print(f"Hall voltage magnitude: {drive*hall_holes*1e6:.2f} uV")
print(f"Voltage drop along bar: {drop*1e3:.1f} mV")
print(f"Relative density change by that drop: {gating:.6f}")
print(f"Mean temperature rise: {heating*1e3:.3f} mK")
print("OK")
```

Printed output:

```
Bar length, width: 8.0, 3.0 um
Hole pitch, diameter: 1000, 500 nm
Hole area fraction f: 0.1963
Input sheet density (rough): 1.00e+13 cm^-2
Input mobility (rough): 30.0 cm2/Vs
Magnetic field: 1.0 T; temperature: 300 K
Mobility times field m: 0.0030
Solid film sheet resistance: 20.81 kohm
Solid film Hall resistance magnitude: 62.42 ohm
Sheet resistance ratio, field solution: 1.4869
Sheet resistance ratio, (1+f)/(1-f): 1.4886
Perforated sheet resistance: 30.94 kohm
Hall ratio at example field: 1.0022
Perforated Hall resistance magnitude: 62.55 ohm
Apparent density: 9.978e+12 cm^-2
Apparent Hall mobility: 20.22 cm2/Vs
Area-averaged density would give Hall ratio: 1.2443
Large test value of m: 0.50; Hall ratio: 1.0018
RMS current change, fixed injection, large m: 0.00121
RMS current change, metal ends, large m: 0.1536
Disordered film hole fraction: 0.1716
Disordered film Hall ratio, large m: 1.0018
Same film, unseparated probes, Hall ratio: -0.00007
Disc density ratios 1, 0.3, 0: end-to-end resistance / rho_s:
  1.3333, 1.6061, 1.8934
Probe on bottom-row hole, Hall ratio: 0.1663
Probe on middle-row hole, Hall ratio: 0.5002
Both current contacts on one hole, Hall ratio: 0.00088
Discs at density ratio 0.3, Hall ratio: 1.1225
Same, effective medium: 1.1220
Same, reciprocity integral: 1.1225
Through-hole Hall ratio by quadrature: 1.00000
Spherical-void Hall ratio, same f: 1.1832
Metal ends, Hall ratio at bar centre: 0.9756
Metal ends, Hall ratio 1 um from end: 0.6993
Effective mass (rough): 0.50 electron masses
Fermi level above band edge / kT: 0.422
Mean free path: 1.29 nm
Free path / gap between holes: 0.00258
Hall factor if scattering time is proportional to energy: 1.354
Landau spacing / kT: 0.00896
Edge band bending (rough): 0.5 V
Edge depletion width estimate: 0.68 nm
Depleted rim area fraction: 0.00106
SiO2 thickness (rough): 300 nm; permittivity: 3.9
SiO2 heat conductivity (rough): 1.4 W/(m K)
Drive current: 1.0 uA
Hall voltage magnitude: 62.55 uV
Voltage drop along bar: 82.5 mV
Relative density change by that drop: 0.000593
Mean temperature rise: 0.737 mK
OK
```
